**Mismatch of the 12:13 InP/Si interface cell**

The program computes the strain s = 13 a_S/(12 a_I) − 1 that closes a cell of 12 InP periods (a_I = 5.869 Å) on 13 periods of rigid Si (a_S = 5.431 Å), and finds 0.248 %. It asserts that the mismatch lies between 0.245 % and 0.255 % whether one divides by the InP, the Si or the mean length. An exhaustive search over cells of up to 25 InP periods is compared with the continued fraction of a_I/a_S; both give 12:13 and then 25:27. Further assertions compare the beat length with a count of periods in long rows, the rounding error with the extreme lattice constants, and the site numbers and largest registry offset with explicit lists of sites. The elastic formulas are compared with a numerical minimization over the normal strain, and the linear formulas for volume change and heating with the full products. The axial shift of the valence edge follows from the definition of its deformation potential and is evaluated without a separate test. With rough material parameters, the output shows an elastic cost of 0.18 meV per InP formula unit, a gap change of about −24 meV, and a mismatch of 0.16 % after heating by 600 K.

## Check in Python

```python
# Result under test: 12 InP periods and 13 Si periods differ by about 0.25 percent.
# a_inp, a_si : cubic lattice constants in angstrom (given)
# strain      : stretch of InP that closes the 12:13 cell on rigid Si,
#               13*a_si/(12*a_inp) - 1
# coherent    : strain of InP matched one-to-one to Si, a_si/a_inp - 1
# c11, c12    : rough elastic constants of InP in GPa
# Other rough material parameters are named where they are set.
from fractions import Fraction
from itertools import product
import numpy as np
from scipy.constants import e as charge
from scipy.optimize import minimize_scalar

a_inp, a_si = 5.869, 5.431
n_inp, n_si = 12, 13

# Lengths by laying periods end to end
len_inp = float(np.sum(np.full(n_inp, a_inp)))
len_si = float(np.sum(np.full(n_si, a_si)))
gap_len = len_si - len_inp
strain = gap_len / len_inp
by_si = gap_len / len_si
by_mean = 2 * gap_len / (len_si + len_inp)
for value in (strain, by_si, by_mean):
    assert 0.00245 < value < 0.00255
coherent = a_si / a_inp - 1
assert abs((n_si / n_inp) * (1 + coherent) - 1 - strain) < 1e-12

# Beat length against a count of periods in very long unstrained rows
beat = a_inp * a_si / (a_inp - a_si)
row = 1.0e6
extra = int(row // a_si) - int(row // a_inp)
assert abs(extra - row / beat) < 1.0

# Continued fraction of the ratio against an exhaustive search
ratio = Fraction(5869, 5431)
assert abs(float(ratio) - a_inp / a_si) < 1e-12
convergents = []
p_old, q_old, p_now, q_now = 0, 1, 1, 0
rest = ratio
for _ in range(3):
    whole = rest.numerator // rest.denominator
    p_old, p_now = p_now, whole * p_now + p_old
    q_old, q_now = q_now, whole * q_now + q_old
    convergents.append((q_now, p_now))
    rest = 1 / (rest - whole)


def cell_strain(n, m):
    return Fraction(m, n) / ratio - 1


records = []
best = None
for n in range(1, 26):
    m = min(range(1, 40), key=lambda k: abs(cell_strain(n, k)))
    size = abs(cell_strain(n, m))
    if best is None or size < best:
        best = size
        records.append((n, m))
assert records[-2:] == convergents[1:] == [(12, 13), (25, 27)]

# Effect of rounding in the given lattice constants
half_digit = 0.0005
corners = [n_si * (a_si + u * half_digit)
           / (n_inp * (a_inp + v * half_digit)) - 1
           for u, v in product((-1, 1), repeat=2)]
round_error = (1 + strain) * half_digit * (1 / a_inp + 1 / a_si)
assert abs((max(corners) - min(corners)) / 2 - round_error) < 1e-7


# Sites of one fcc (001) layer inside a square cell with [110] edges
def count_sites(periods):
    total = 0
    for i in range(-2 * periods, 2 * periods + 1):
        for j in range(-2 * periods, 2 * periods + 1):
            if (i + j) % 2 == 0:
                along, across = (i + j) // 2, (i - j) // 2
                total += (0 <= along < periods and 0 <= across < periods)
    return total


sites_inp, sites_si = count_sites(n_inp), count_sites(n_si)
assert sites_inp == n_inp**2 and sites_si == n_si**2
p_inp, p_si = a_inp / np.sqrt(2), a_si / np.sqrt(2)
assert abs(n_si * p_si / (n_inp * p_inp) - 1 - strain) < 1e-12

# Registry of the strained InP row with the Si row along [110]
places = np.arange(n_inp) * n_si * p_si / n_inp
offsets = np.abs(places - p_si * np.round(places / p_si))
max_offset = offsets.max()
assert abs(max_offset - p_si / 2) < 1e-10

# Elastic energy with a free normal strain; rough InP constants
c11, c12 = 100.0, 56.0
stiff = np.full((3, 3), c12) + (c11 - c12) * np.eye(3)


def energy_percent(normal, plane):
    vec = np.array([plane, plane, normal])
    return 0.5 * vec @ stiff @ vec


fit = minimize_scalar(energy_percent, args=(100 * strain,))
normal = -2 * c12 / c11 * strain
modulus = c11 + c12 - 2 * c12**2 / c11
assert abs(fit.x / 100 - normal) < 1e-6 * abs(normal)
assert abs(fit.fun / 1e4 - modulus * strain**2) < 1e-8 * modulus * strain**2
pair_volume = a_inp**3 / 4
to_mev = 1e9 * 1e-30 / charge * 1e3
cost_cell = modulus * strain**2 * pair_volume * to_mev
cost_coherent = modulus * coherent**2 * pair_volume * to_mev

# Change of the InP gap; rough deformation potentials in eV
gap_potential, axial_potential = -6.0, -2.0
volume_change = 2 * strain * (1 - c12 / c11)
true_volume = (1 + strain)**2 * (1 + normal) - 1
# The linear formula drops terms of second order in the strain
assert abs(true_volume / volume_change - 1) < 0.01
gap_volume = 1e3 * gap_potential * volume_change
edge_rise = 1e3 * abs(axial_potential) * (strain - normal)
gap_total = gap_volume - edge_rise

# Heating; rough mean expansion coefficients per kelvin
alpha_inp, alpha_si, heating = 5.0e-6, 3.5e-6, 600.0
hot_inp = a_inp * (1 + alpha_inp * heating)
hot_si = a_si * (1 + alpha_si * heating)
hot_strain = n_si * hot_si / (n_inp * hot_inp) - 1
hot_linear = strain - (alpha_inp - alpha_si) * heating
# The linear formula drops products of small strains
assert abs(hot_strain - hot_linear) < 1e-5

# A chosen error in the calculated ratio of lattice constants
ratio_error = 0.005
shifted = n_si * a_si / (n_inp * a_inp * (1 + ratio_error)) - 1
assert strain > 0 > shifted

print(f"InP lattice constant: {a_inp:.3f} angstrom")
print(f"Si lattice constant: {a_si:.3f} angstrom")
print(f"Ratio InP/Si: {a_inp / a_si:.5f}")
print(f"12 InP periods: {len_inp:.3f} angstrom")
print(f"13 Si periods: {len_si:.3f} angstrom = {len_si / 10:.4f} nm")
print(f"Length difference: {gap_len:.3f} angstrom")
print(f"Mismatch over InP length (strain s): {100 * strain:.4f} %")
print(f"Mismatch over Si length: {100 * by_si:.4f} %")
print(f"Mismatch over mean length: {100 * by_mean:.4f} %")
print(f"One-to-one strain of InP: {100 * coherent:.3f} %")
print(f"Beat length D: {beat:.2f} angstrom")
print(f"Beat length in InP periods: {beat / a_inp:.3f}")
for n, m in ((11, 12), (12, 13), (13, 14), (25, 27)):
    print(f"Strain of {n}:{m} cell: {100 * float(cell_strain(n, m)):.3f} %")
print(f"Rounding half-unit: {half_digit:.4f} angstrom")
print(f"Rounding error of s: {100 * round_error:.3f} % (absolute)")
print(f"Range of s: {100*min(corners):.3f} to {100*max(corners):.3f} %")
print(f"[110] period, InP: {p_inp:.3f} angstrom")
print(f"[110] period, Si: {p_si:.3f} angstrom")
print(f"[110] cell edge on Si: {n_si * p_si:.2f} angstrom")
print(f"Sites per layer, InP: {sites_inp}; Si: {sites_si}")
print(f"Largest registry offset along [110]: {max_offset:.2f} angstrom")
print(f"Rough C11, C12 of InP: {c11:.0f}, {c12:.0f} GPa")
print(f"Biaxial energy modulus: {modulus:.1f} GPa")
print(f"Normal strain of InP: {100 * normal:.3f} %")
print(f"Volume per InP pair: {pair_volume:.2f} angstrom^3")
print(f"Elastic cost, 12:13 cell: {cost_cell:.2f} meV per InP pair")
print(f"Elastic cost, one-to-one: {cost_coherent:.0f} meV per InP pair")
print(f"Cost ratio: {cost_coherent / cost_cell:.0f}")
print(f"Rough gap deformation potential: {gap_potential:.0f} eV")
print(f"Rough axial deformation potential: {axial_potential:.0f} eV")
print(f"Volume change of InP: {100 * volume_change:.3f} %")
print(f"Gap change from volume: {gap_volume:.1f} meV")
print(f"Rise of upper valence edge, axial: {edge_rise:.1f} meV")
print(f"Total gap change: {gap_total:.1f} meV")
print(f"Rough expansion, InP: {alpha_inp * 1e6:.1f} per million per K")
print(f"Rough expansion, Si: {alpha_si * 1e6:.1f} per million per K")
print(f"Heating: {heating:.0f} K")
print(f"Strain s after heating: {100 * hot_strain:.3f} %")
print(f"Chosen error of lattice ratio: {100 * ratio_error:.1f} %")
print(f"Strain s with that error: {100 * shifted:.3f} %")
print("all good")
```

Printed output:

```
InP lattice constant: 5.869 angstrom
Si lattice constant: 5.431 angstrom
Ratio InP/Si: 1.08065
12 InP periods: 70.428 angstrom
13 Si periods: 70.603 angstrom = 7.0603 nm
Length difference: 0.175 angstrom
Mismatch over InP length (strain s): 0.2485 %
Mismatch over Si length: 0.2479 %
Mismatch over mean length: 0.2482 %
One-to-one strain of InP: -7.463 %
Beat length D: 72.77 angstrom
Beat length in InP periods: 12.400
Strain of 11:12 cell: 0.950 %
Strain of 12:13 cell: 0.248 %
Strain of 13:14 cell: -0.345 %
Strain of 25:27 cell: -0.060 %
Rounding half-unit: 0.0005 angstrom
Rounding error of s: 0.018 % (absolute)
Range of s: 0.231 to 0.266 %
[110] period, InP: 4.150 angstrom
[110] period, Si: 3.840 angstrom
[110] cell edge on Si: 49.92 angstrom
Sites per layer, InP: 144; Si: 169
Largest registry offset along [110]: 1.92 angstrom
Rough C11, C12 of InP: 100, 56 GPa
Biaxial energy modulus: 93.3 GPa
Normal strain of InP: -0.278 %
Volume per InP pair: 50.54 angstrom^3
Elastic cost, 12:13 cell: 0.18 meV per InP pair
Elastic cost, one-to-one: 164 meV per InP pair
Cost ratio: 902
Rough gap deformation potential: -6 eV
Rough axial deformation potential: -2 eV
Volume change of InP: 0.219 %
Gap change from volume: -13.1 meV
Rise of upper valence edge, axial: 10.5 meV
Total gap change: -23.7 meV
Rough expansion, InP: 5.0 per million per K
Rough expansion, Si: 3.5 per million per K
Heating: 600 K
Strain s after heating: 0.159 %
Chosen error of lattice ratio: 0.5 %
Strain s with that error: -0.250 %
all good
```
